**Gaussian fits of the neon form factor: conditioning and range**

The program fits $F(s)=\sum_i a_i e^{-b_i s^2}+c$, with $s=\sin\theta/\lambda$, to a Hartree-Fock form factor $f(s)$ of neon. It asserts that the analytic form factor agrees with radial quadrature of the density and that its tail approaches $16\pi Z\rho(0)/q^4$, where $q=4\pi s$, $Z$ is the nuclear charge and $\rho(0)$ the electron density at the nucleus. It compares the condition-number formula for a long chain of Gaussians with direct diagonalization, and the full-Hessian prediction of parameter shifts with an actual refit. Further assertions cover the accuracy of the fits inside their windows and their failure outside. The output shows that four Gaussians fitted on 0 to 2 Å⁻¹ are 346 % too high at 6 Å⁻¹, while five fitted on 0 to 6 Å⁻¹ are 1 % too high there. The five-Gaussian fit fails in turn at 20 Å⁻¹, where it is about 40 times too large. Fits with the other two combinations show that the wider window alone lowers the largest error between 2 and 6 Å⁻¹ from 0.27 to 0.004 electrons and that the fifth Gaussian restores accuracy at small $s$.

## Check in Python

```python
# Result under test: a form factor f(s) fitted on 0..2 1/angstrom by
#   F(s) = sum_i a_i exp(-b_i s^2) + c   (four Gaussians, Cromer-Mann form)
# is accurate inside the window, has ill-conditioned parameters, and fails
# outside because F -> c while f falls as s^-4. Five Gaussians fitted on
# 0..6 1/angstrom (Waasmaier-Kirfel form) move the failure beyond 6.
# Symbols: s = sin(theta)/lambda in 1/angstrom, q = 4 pi s, theta_i = ln b_i,
# b_i in angstrom^2, a_i, c and f in electrons. Atom: neon, Hartree-Fock.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import least_squares
from scipy.special import loggamma
from pyscf import gto, scf

BOHR = physical_constants["Bohr radius"][0] * 1e10  # angstrom
Z = 10

# ---------- Hartree-Fock density of neon ----------
basis = [[0, [0.1 * 2.0**k, 1.0]] for k in range(23)]
basis += [[1, [0.06 * 2.0**k, 1.0]] for k in range(16)]
mol = gto.M(atom="Ne 0 0 0", basis={"Ne": basis}, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
energy = mf.kernel()
assert mf.converged
density_matrix = mf.make_rdm1()
kinetic = np.sum(density_matrix * mol.intor("int1e_kin"))
virial = -(energy - kinetic) / kinetic
assert abs(virial - 2) < 1e-4

exponent, momentum = [], []
for shell in range(mol.nbas):
    l = mol.bas_angular(shell)
    exponent += [mol.bas_exp(shell)[0]] * (2 * l + 1)
    momentum += [l] * (2 * l + 1)
exponent, momentum = np.array(exponent), np.array(momentum)
pair_weight = density_matrix * mol.intor("int1e_ovlp")
keep = np.abs(pair_weight) > 1e-16
pair_sum = (exponent[:, None] + exponent[None, :])[keep]
pair_is_p = (momentum[:, None] * momentum[None, :])[keep]
pair_weight = pair_weight[keep]


def form_factor(s):
    """Analytic transform of the Gaussian-orbital density."""
    q = 4 * np.pi * np.atleast_1d(s) * BOHR
    x = q[:, None]**2 / (4 * pair_sum[None, :])
    return (np.exp(-x) * (1 - pair_is_p * 2 * x / 3)) @ pair_weight


def density(r):
    points = np.outer(r, np.array([1.0, 2.0, 2.0]) / 3)
    ao = mol.eval_gto("GTOval_sph", points)
    return np.sum((ao @ density_matrix) * ao, axis=1)


# radial quadrature from the definition, with r = t^3
nodes, weights = np.polynomial.legendre.leggauss(20)
edges = np.linspace(0, 20**(1 / 3), 201)
half = np.diff(edges) / 2
t = ((edges[:-1] + half)[:, None] + half[:, None] * nodes).ravel()
r = t**3
dr = (half[:, None] * weights).ravel() * 3 * t**2
radial = 4 * np.pi * r**2 * density(r) * dr
quad_error = 0.0
for s in (0.0, 0.3, 1.0, 2.0, 4.0, 6.0):
    direct = np.sum(radial * np.sinc(4 * s * BOHR * r))
    quad_error = max(quad_error, abs(direct - form_factor(s)[0]))
assert quad_error < 1e-7
assert abs(form_factor(0.0)[0] - Z) < 1e-8

rho0 = density(np.array([0.0]))[0]
tail_ratio = []
for s in (10.0, 20.0):
    q = 4 * np.pi * s * BOHR
    tail_ratio.append(form_factor(s)[0] * q**4 / (16 * np.pi * Z * rho0))
# the next term of the tail is of relative size 2 (2Z/q)^2, about 0.05 at s=20
assert abs(tail_ratio[1] - 1) < 0.08
assert abs(tail_ratio[1] - 1) < abs(tail_ratio[0] - 1)


# ---------- variable projection fit ----------
def design(theta, s):
    gauss = np.exp(-np.exp(theta)[None, :] * s[:, None]**2)
    return np.column_stack([gauss, np.ones(len(s))])


def project(theta, s, f):
    matrix = design(theta, s)
    coef = np.linalg.lstsq(matrix, f, rcond=None)[0]
    return coef, matrix @ coef - f


def search(s, f, guess):
    return least_squares(lambda th: project(th, s, f)[1], guess,
                         bounds=(np.log(0.003), np.log(200.0)),
                         ftol=1e-13, xtol=1e-12, gtol=1e-14, max_nfev=200)


STARTS = 12


def fit(s, f, count):
    rng = np.random.default_rng(7)
    runs = []
    for _ in range(STARTS):
        guess = np.sort(rng.uniform(np.log(0.05), np.log(50.0), count))
        runs.append(search(s, f, guess))
    costs = np.array([run.cost for run in runs])
    theta = np.sort(runs[int(np.argmin(costs))].x)
    hits = int(np.sum(costs < 1.01 * costs.min()))
    return project(theta, s, f)[0], theta, hits


def curve(fitted, s):
    return design(fitted[1], np.atleast_1d(s)) @ fitted[0]


grid = {2: np.linspace(0, 2, 101), 6: np.linspace(0, 6, 121)}
table = {w: form_factor(grid[w]) for w in grid}
fits = {(n, w): fit(grid[w], table[w], n) for n in (4, 5) for w in (2, 6)}
cm, wk = fits[4, 2], fits[5, 6]
assert cm[2] >= 2 and wk[2] >= 2  # best minimum found more than once

dense = np.linspace(0, 6, 1201)
exact = form_factor(dense)
outside = dense > 2
rms, max_in, max_out = {}, {}, {}
for key, fitted in fits.items():
    error = np.abs(curve(fitted, dense) - exact)
    window = dense <= key[1]
    rms[key] = np.sqrt(np.mean(error[window]**2))
    max_in[key] = error[window].max()
    max_out[key] = error[outside].max()
assert max_in[4, 2] < 0.02 and max_in[5, 6] < 0.02
assert max_out[4, 2] > 20 * max_out[5, 6]
assert max_out[5, 2] > 10 * max_in[5, 2]   # a fifth Gaussian alone: no cure
assert max_in[4, 6] < max_out[4, 2] / 2    # the wider window alone helps
assert rms[4, 6] > 2 * rms[5, 6]           # but needs the fifth Gaussian
f6, f20 = form_factor(6.0)[0], form_factor(20.0)[0]
cm6, wk6, wk20 = curve(cm, 6.0)[0], curve(wk, 6.0)[0], curve(wk, 20.0)[0]
assert abs(cm6 - cm[0][-1]) < 0.05 * abs(cm[0][-1])
assert abs(cm6 / f6 - 1) > 1
assert abs(wk20 / f20 - 1) > 1 and abs(wk20 - wk[0][-1]) < f20 / 10

# ---------- conditioning of a chain of Gaussians ----------
for b1, b2 in ((1.0, 2.5), (0.3, 7.0)):
    def overlap_integral(u, v):
        return quad(lambda x: np.exp(-(u + v) * x * x), 0, np.inf)[0]
    direct = overlap_integral(b1, b2) / np.sqrt(
        overlap_integral(b1, b1) * overlap_integral(b2, b2))
    assert abs(direct - np.cosh(0.5 * np.log(b1 / b2))**-0.5) < 1e-7


def kernel_transform(k):
    return np.sqrt(2 / np.pi) * np.exp(2 * loggamma(0.25 + 1j * k).real)


chain = []
for ratio in (2.0, 3.0, 4.0):
    h = np.log(ratio)
    eig = np.linalg.eigvalsh(toeplitz(np.cosh(0.5 * h * np.arange(400))**-0.5))
    numeric = np.sqrt(eig[-1] / eig[0])
    formula = np.sqrt(kernel_transform(0) / (2 * kernel_transform(np.pi / h)))
    assert abs(numeric / formula - 1) < 0.01  # finite chain of 400 functions
    chain.append((ratio, numeric, formula))


# ---------- sensitivity of the fitted parameters ----------
def derivatives(p, s, f):
    """Gradient, full Hessian and Jacobian; p = (a_i, theta_i, c)."""
    n = (len(p) - 1) // 2
    a, theta = p[:n], p[n:2 * n]
    x = np.exp(theta)[None, :] * s[:, None]**2
    g = np.exp(-x)
    jac = np.column_stack([g, -a * x * g, np.ones(len(s))])
    res = g @ a + p[-1] - f
    hess = jac.T @ jac
    for i in range(n):
        mixed = -np.sum(res * x[:, i] * g[:, i])
        hess[i, n + i] += mixed
        hess[n + i, i] += mixed
        hess[n + i, n + i] += np.sum(res * a[i] * (x[:, i]**2 - x[:, i]) * g[:, i])
    return jac.T @ res, hess, jac


def newton(p, s, f):
    p = p.copy()
    for _ in range(12):
        gradient, hess, _ = derivatives(p, s, f)
        p -= np.linalg.solve(hess, gradient)
    assert np.linalg.norm(derivatives(p, s, f)[0]) < 1e-10
    return p


def pack(fitted):
    return np.concatenate([fitted[0][:-1], fitted[1], fitted[0][-1:]])


def condition(matrix):
    return np.linalg.cond(matrix / np.linalg.norm(matrix, axis=0))


s2, f2 = grid[2], table[2]
best = newton(pack(cm), s2, f2)
assert np.max(np.abs(best - pack(cm))) < 1e-2  # same minimum, only polished
_, hess, jac = derivatives(best, s2, f2)
assert np.linalg.eigvalsh(hess)[0] > 0
cond_linear = {"CM": condition(design(cm[1], s2)),
               "WK": condition(design(wk[1], grid[6]))}
cond_full = {"CM": condition(jac),
             "WK": condition(derivatives(pack(wk), grid[6], table[6])[2])}

change = np.round(f2, 7) - f2
actual = newton(best, s2, f2 + change) - best
full_shift = np.linalg.solve(hess, jac.T @ change)
gn_shift = np.linalg.solve(jac.T @ jac, jac.T @ change)
mismatch = np.linalg.norm(actual - full_shift) / np.linalg.norm(actual)
gn_mismatch = np.linalg.norm(actual - gn_shift) / np.linalg.norm(actual)
assert mismatch < 0.05

rounded = np.round(f2, 3)
theta_r = np.sort(search(s2, rounded, cm[1]).x)
fit_r = (project(theta_r, s2, rounded)[0], theta_r)
curve_shift = np.max(np.abs(curve(fit_r, s2) - curve(cm, s2)))
b_shift = np.max(np.abs(np.exp(theta_r - cm[1]) - 1))
assert b_shift > 10 * curve_shift / Z

# force one exponent 10 % up; let all other parameters compensate
forced = cm[1][2] + np.log(1.1)
others = least_squares(
    lambda th: project(np.insert(th, 2, forced), s2, f2)[1],
    np.delete(cm[1], 2), ftol=1e-13, xtol=1e-12, gtol=1e-14, max_nfev=200).x
theta_f = np.insert(others, 2, forced)
fit_f = (project(theta_f, s2, f2)[0], theta_f)
theta_u = cm[1].copy()
theta_u[2] = forced
alone = np.max(np.abs(curve((cm[0], theta_u), s2) - curve(cm, s2)))
compensated = np.max(np.abs(curve(fit_f, s2) - curve(cm, s2)))
assert alone > 10 * compensated

# ---------- output ----------
print(f"Ne RHF energy {energy:.5f} hartree, virial ratio {virial:.7f}")
print(f"density at nucleus in this basis {rho0:.2f} a0^-3")
print(f"largest analytic-quadrature difference {quad_error:.1e} electrons")
print(f"f q^4/(16 pi Z rho0) at s=10, 20 1/A: {tail_ratio[0]:.4f}, {tail_ratio[1]:.4f}")
print(f"table points: {len(s2)} on 0..2 1/A, {len(grid[6])} on 0..6 1/A")
print("CM = 4 Gaussians, 0..2 1/A: a (electrons), b (A^2);")
print("  then a, b refitted to the table rounded to 3 decimals")
for i in range(4):
    print(f"  {cm[0][i]:.4f} {np.exp(cm[1][i]):.4f} | "
          f"{fit_r[0][i]:.4f} {np.exp(theta_r[i]):.4f}")
print(f"  c = {cm[0][-1]:.4f} | {fit_r[0][-1]:.4f} electrons")
print(f"  largest change of a b: {100 * b_shift:.2f} %")
print(f"  largest change of the curve: {curve_shift:.1e} electrons")
print("WK = 5 Gaussians, 0..6 1/A: a (electrons), b (A^2)")
for i in range(5):
    print(f"  {wk[0][i]:.4f} {np.exp(wk[1][i]):.4f}")
print(f"  c = {wk[0][-1]:.4f} electrons")
print(f"starts reaching best minimum, of {STARTS}: CM {cm[2]}, WK {wk[2]}")
print("condition numbers, unit-norm columns (linear part; all parameters)")
for name in ("CM", "WK"):
    print(f"  {name}: {cond_linear[name]:.1f}; {cond_full[name]:.0f}")
print("long chain, exponent ratio: condition number direct, formula")
for ratio, numeric, formula in chain:
    print(f"  {ratio:.0f}: {numeric:.2f}, {formula:.2f}")
print("parameter shift, table rounded to 7 decimals: relative error of")
print(f"  full-Hessian prediction {mismatch:.1e}, Gauss-Newton {gn_mismatch:.1e}")
print(f"b = {np.exp(cm[1][2]):.3f} A^2 forced up 10 %: largest curve change")
print(f"  alone {alone:.4f}, others refitted {compensated:.6f} electrons")
print("errors in electrons: rms in window, max in window, max on 2..6 1/A")
for n, w in ((4, 2), (5, 2), (4, 6), (5, 6)):
    print(f"  {n} Gaussians, 0..{w}: {rms[n, w]:.5f} {max_in[n, w]:.5f} {max_out[n, w]:.5f}")
print("s (1/A): f Hartree-Fock, CM, WK (electrons)")
for s in (0.0, 0.5, 1.0, 2.0, 3.0, 4.0, 6.0, 12.0, 20.0):
    print(f"  {s:4.1f}: {form_factor(s)[0]:.5f} {curve(cm, s)[0]:.5f} {curve(wk, s)[0]:.5f}")
print(f"relative error at 6 1/A: CM {100 * (cm6 / f6 - 1):.1f} %, WK {100 * (wk6 / f6 - 1):.2f} %")
print(f"relative error of WK at 20 1/A: {100 * (wk20 / f20 - 1):.0f} %")
print("all tests passed")
```

Printed output:

```
Ne RHF energy -128.54708 hartree, virial ratio 2.0000003
density at nucleus in this basis 614.47 a0^-3
largest analytic-quadrature difference 1.2e-13 electrons
f q^4/(16 pi Z rho0) at s=10, 20 1/A: 0.8443, 0.9635
table points: 101 on 0..2 1/A, 121 on 0..6 1/A
CM = 4 Gaussians, 0..2 1/A: a (electrons), b (A^2);
  then a, b refitted to the table rounded to 3 decimals
  1.4581 0.2302 | 1.4527 0.2322
  3.1081 3.4302 | 3.1120 3.4359
  3.9603 8.4066 | 3.9558 8.4132
  1.1256 21.7043 | 1.1245 21.7118
  c = 0.3469 | 0.3540 electrons
  largest change of a b: 0.88 %
  largest change of the curve: 2.8e-04 electrons
WK = 5 Gaussians, 0..6 1/A: a (electrons), b (A^2)
  0.7130 0.0808
  1.0359 0.2568
  2.8731 3.2908
  4.0882 8.0041
  1.2490 20.9413
  c = 0.0397 electrons
starts reaching best minimum, of 12: CM 12, WK 12
condition numbers, unit-norm columns (linear part; all parameters)
  CM: 32.0; 825
  WK: 28.5; 567
long chain, exponent ratio: condition number direct, formula
  2: 1840.82, 1843.37
  3: 118.57, 118.64
  4: 44.03, 44.04
parameter shift, table rounded to 7 decimals: relative error of
  full-Hessian prediction 7.7e-07, Gauss-Newton 1.8e-01
b = 8.407 A^2 forced up 10 %: largest curve change
  alone 0.1388, others refitted 0.001162 electrons
errors in electrons: rms in window, max in window, max on 2..6 1/A
  4 Gaussians, 0..2: 0.00058 0.00113 0.26941
  5 Gaussians, 0..2: 0.00005 0.00011 0.18680
  4 Gaussians, 0..6: 0.00465 0.01557 0.00395
  5 Gaussians, 0..6: 0.00045 0.00149 0.00081
s (1/A): f Hartree-Fock, CM, WK (electrons)
   0.0: 10.00000 9.99900 9.99890
   0.5: 3.53119 3.53099 3.53129
   1.0: 1.60737 1.60669 1.60693
   2.0: 0.92659 0.92752 0.92656
   3.0: 0.48705 0.53055 0.48683
   4.0: 0.25199 0.38354 0.25231
   6.0: 0.07782 0.34724 0.07863
  12.0: 0.00678 0.34687 0.03971
  20.0: 0.00095 0.34687 0.03970
relative error at 6 1/A: CM 346.2 %, WK 1.04 %
relative error of WK at 20 1/A: 4074 %
all tests passed
```
